\section*{Ideal variation-of-lateral-doping profile}

\subsection*{1. Structure and conventions}

Edge termination of a reverse-biased p-i-n diode. Position $x$ runs outward along the surface, from the anode edge at $x=0$ to the end of the termination at $x=L$. Depth $y$ runs downward from the surface at $y=0$.

\begin{itemize}
\item At $y=0$: a thin p-type sheet with $Q(x)$ ionised acceptors per unit area. $Q$ is a number per area; the sheet charge is $-qQ$. The sheet is fully depleted at the design voltage.
\item $0<y<W$: n-type drift layer, uniform ionised donor density $N$, permittivity $\varepsilon$.
\item $y=W$: n$^+$ cathode, an equipotential with $\phi=0$.
\item $y<0$: charge-free insulator with no metal over the termination.
\end{itemize}

$V(x)=-\phi(x,0)$ is the potential drop between cathode and surface. A uniform lateral field requires
\begin{equation}
V(x)=BV\left(1-\frac{x}{L}\right),\qquad E_x(x,0)=\frac{dV}{dx}=-\frac{BV}{L}.
\label{eq:lin}
\end{equation}
$BV$ is a prescribed total drop; no avalanche criterion is evaluated here.

In the insulator take $\phi=-V(x)$. This satisfies Laplace's equation because $V''=0$, it is continuous at the surface, and it has no normal field. Gauss's law at the sheet then reads
\begin{equation}
qQ=\varepsilon\left.\frac{\partial\phi}{\partial y}\right|_{y=0^+}.
\label{eq:gauss}
\end{equation}

\textbf{Task.} Find the $Q(x)$ that produces \eqref{eq:lin}.

\subsection*{2. Route A: construct the potential, read off the dose}

\textbf{Punch-through slices} (depletion reaches the cathode). Integrate $\partial^2\phi/\partial y^2=-qN/\varepsilon$ twice with $\phi(x,0)=-V$ and $\phi(x,W)=0$:
\begin{equation}
\phi=-V(x)\left(1-\frac{y}{W}\right)+\frac{qN}{2\varepsilon}\,y\,(W-y).
\label{eq:phiP}
\end{equation}
Since $V''=0$, also $\partial^2\phi/\partial x^2=0$. So \eqref{eq:phiP} satisfies the two-dimensional Poisson equation, not merely its vertical part. Insert it in \eqref{eq:gauss}:
\begin{equation}
Q=\frac{\varepsilon V}{qW}+\frac{NW}{2}.
\label{eq:QP}
\end{equation}
The cathode must carry a non-negative sheet charge, $\varepsilon V/W-qNW/2\ge 0$. Hence \eqref{eq:QP} applies for
\begin{equation}
V\ge V_p=\frac{qNW^2}{2\varepsilon}.
\label{eq:Vp}
\end{equation}

\textbf{Non-punch-through slices} ($V\le V_p$). The depletion edge lies at $y=w(x)\le W$, where $\phi$ and $\partial\phi/\partial y$ vanish. Two integrations in $y$ give
\begin{equation}
\phi=-\frac{qN}{2\varepsilon}\,(w-y)^2,\qquad w=\sqrt{\frac{2\varepsilon V}{qN}}.
\label{eq:phiN}
\end{equation}
Equation \eqref{eq:gauss} gives $Q=Nw$, so
\begin{equation}
Q=\sqrt{\frac{2\varepsilon N V}{q}}.
\label{eq:QN}
\end{equation}

\textbf{Lateral remainder.} Here $\partial^2\phi/\partial x^2$ does not vanish. Since $w^2$ is linear in $x$, $ww''=-(w')^2$, and
\begin{equation}
\nabla^2\phi=-\frac{qN}{\varepsilon}\left(1+y\,|w''|\right).
\end{equation}
The gradual approximation drops $y|w''|$ against 1. The largest value of this term in a slice, at $y=w$, is
\begin{equation}
w|w''|=(w')^2=\left(\frac{w_0}{2L}\right)^2\frac{1}{1-x/L},\qquad w_0=\sqrt{\frac{2\varepsilon\,BV}{qN}}.
\label{eq:res}
\end{equation}
At fixed $x/L$ it falls as $1/L^2$. At fixed $L$ it grows without bound as $x\to L$.

\subsection*{3. Route B: differentiate the stored energy}

Treat each slice as a capacitor that exchanges no flux with its neighbours. No potential profile is needed.

The charge per area above depth $y$ is $-q(Q-Ny)$, so the vertical field has magnitude $q(Q-Ny)/\varepsilon$. The field energy per area is
\begin{equation}
u(Q)=\int_0^{d}\frac{q^2(Q-Ny)^2}{2\varepsilon}\,dy,
\end{equation}
with $d=Q/N$ if $Q\le NW$, and $d=W$ if $Q\ge NW$. Hence
\begin{equation}
u=\begin{cases}
\dfrac{q^2Q^3}{6\varepsilon N}, & Q\le NW,\\[2ex]
\dfrac{q^2}{6\varepsilon N}\left[Q^3-(Q-NW)^3\right], & Q\ge NW.
\end{cases}
\end{equation}

Now raise the dose by $dQ$, keeping the sheet just depleted. Charge $-q\,dQ$ is added at potential $-V$. The compensating charge $+q\,dQ$ appears at potential zero, at the depletion edge or at the cathode. In a linear dielectric the energy change is the sum of potential times added charge:
\begin{equation}
du=qV\,dQ\quad\Rightarrow\quad V=\frac1q\frac{du}{dQ}.
\end{equation}
Differentiate:
\begin{equation}
V=\begin{cases}
\dfrac{qQ^2}{2\varepsilon N}, & Q\le NW,\\[2ex]
\dfrac{qWQ}{\varepsilon}-\dfrac{qNW^2}{2\varepsilon}, & Q\ge NW.
\end{cases}
\end{equation}
Solving for $Q$ returns \eqref{eq:QN} and \eqref{eq:QP}. The boundary $Q=NW$ is $V=V_p$.

\subsection*{4. Result}

\textbf{Non-punch-through diode}, $BV\le V_p$:
\begin{equation}
Q(x)=Q_{\mathrm{opt}}\sqrt{1-\frac{x}{L}},\qquad Q_{\mathrm{opt}}=\sqrt{\frac{2\varepsilon N\,BV}{q}}.
\end{equation}

\textbf{Punch-through diode}, $BV>V_p$, with $x_p=L(1-V_p/BV)$:
\begin{equation}
Q(x)=\begin{cases}
\dfrac{\varepsilon\,BV}{qW}\left(1-\dfrac{x}{L}\right)+\dfrac{NW}{2}, & 0\le x\le x_p,\\[2ex]
\sqrt{\dfrac{2\varepsilon N\,BV}{q}}\,\sqrt{1-\dfrac{x}{L}}, & x_p\le x\le L.
\end{cases}
\label{eq:final}
\end{equation}

\begin{itemize}
\item \textbf{Joining.} At $x_p$ both branches give $Q=NW$ and $dQ/dV=\varepsilon/(qW)$. Dose and slope are continuous.
\item \textbf{Outer end.} The straight branch would leave a dose $NW/2$ at $x=L$; the square-root branch brings the dose to zero.
\item \textbf{Linear taper.} For $N\to0$ at fixed $BV$ and $W$, $x_p\to L$ and $Q\to(\varepsilon BV/qW)(1-x/L)$.
\item \textbf{Comparison of branches.} At equal $V$,
\begin{equation}
\left(\frac{\varepsilon V}{qW}+\frac{NW}{2}\right)^2-\frac{2\varepsilon NV}{q}=\left(\frac{\varepsilon V}{qW}-\frac{NW}{2}\right)^2\ge0,
\end{equation}
so the square-root law underestimates the dose wherever $V>V_p$.
\end{itemize}

\subsection*{5. Model 4H-SiC p-i-n diode}

Given: $BV=$ 15~kV. Assumed model parameters: relative permittivity 10, $N=$ 200~$\mu$m$^{-3}$, $W=$ 150~$\mu$m, $L=$ 1500~$\mu$m. Units: $1~\mu$m$^{-3}=10^{12}$~cm$^{-3}$ and $1$~nm$^{-2}=10^{14}$~cm$^{-2}$.

\textbf{Built-in potential.} $BV$ includes it. With the Fermi level inside the gap on both sides of the junction, it is below $E_g/q$. The compiled gap of 4H-SiC is 3.26~eV (Deguchi 2016), so the built-in part is less than 0.022\% of $BV$.

\textbf{Regime.} Equation \eqref{eq:Vp} gives $V_p=$ 4.07~kV, below $BV$: the diode is punch-through, with $x_p/L=$ 0.729.

\begin{center}
\begin{tabular}{ccccc}
$x/L$ & $V$ (kV) & depletion depth ($\mu$m) & $Q$ (nm$^{-2}$) & branch\\
\hline
0 & 15.00 & 150 & 0.0703 & straight\\
1/4 & 11.25 & 150 & 0.0564 & straight\\
1/2 & 7.500 & 150 & 0.0426 & straight\\
3/4 & 3.750 & 144 & 0.0288 & square root
\end{tabular}
\end{center}

\textbf{Inner edge.} The square-root law would give 0.0576~nm$^{-2}$ at $x=0$, a fraction 0.820 of the required dose.

\textbf{Mean dose.} Integrating \eqref{eq:final} over the termination,
\begin{equation}
\overline{Q}=\frac{Q(0)+NW}{2}\,\frac{x_p}{L}+\frac{2NW}{3}\left(1-\frac{x_p}{L}\right),
\end{equation}
which is 0.0420~nm$^{-2}$.

\textbf{Fields.} The lateral surface field is 10.0~V/$\mu$m in magnitude. The vertical field just below the sheet at $x=0$ is 127~V/$\mu$m.

\textbf{Gradual approximation.} At $x_p$ the dropped term \eqref{eq:res} is 0.034 of the donor term. It stays below 1/10 up to $x/L=$ 0.908.

\subsection*{6. What each route assumes}

\textbf{Common premises.} Ionised dopants, an abrupt depletion edge, a sheet of zero thickness, uniform $N$ and $\varepsilon$, no surface charge, and no normal field in the insulator. The corners at $x=0$ and $x=L$ are not solved.

\textbf{Route A.} Uses $V''=0$ from the start.
\begin{itemize}
\item Punch-through slices: the potential satisfies the two-dimensional equation, so no lateral term is dropped there.
\item Non-punch-through slices: $(w')^2\ll1$ is required.
\end{itemize}

\textbf{Route B.} Assumes independent slices, a linear dielectric and reversible charging.
\begin{itemize}
\item The relation between $Q$ and $V$ follows slice by slice; the linear $V(x)$ enters when \eqref{eq:lin} is inserted.
\item The energy argument does not supply the size of the lateral coupling. Route A supplies it through \eqref{eq:res}.
\end{itemize}